**Crossing time of a film with one reflecting and one absorbing face**

For a film of thickness $L$ and diffusivity $D$, a particle that starts at the reflecting face crosses in a time of mean $L^2/(2D)$ and variance $L^4/(6D^2)$. The program asserts this with 40,000 random walkers, which gave a mean of 0.4997 $L^2/D$ and a variance of 0.1652 $L^4/D^2$, within the sampling tolerances set. It also solves the diffusion equation by finite volumes and asserts the first two moments for two starting points, and the cosine series for the survival probability $S(t)$ at four times. Linear equations for a hopping lattice test the formulas for discrete hops, a slow last hop, a leaky cap and drift in a field. The example, an oxygen atom in 5 nm of HfO2 at 800 K with a rough $D$ of $10^{-16}$ cm²/s, has a mean of 1250 s and a standard deviation of about 1020 s. Among the neglected effects sized there, a 0.1 V drop acting on a doubly charged ion changes the mean most, by a factor of about 0.46 or 3.4 depending on its direction.

## Numerical check

```python
"""
Result under test: a particle diffusing on 0 <= x <= L, reflected at x = 0 and
absorbed at x = L, started at x = 0, has crossing time of mean L^2/(2D) and
variance L^4/(6D^2).
Symbols: L film thickness, D diffusivity, S(t) probability of not yet having
crossed, a hop length, N = L/a, Gamma = D/a^2 hop rate in each direction.
Tests use scaled units (L = D = 1, or Gamma = 1 on the hopping lattice).
The example is oxygen in a HfO2 film, with rough parameters.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge_unit
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def first_moment(x):
    return (1 - x**2) / 2


def second_moment(x):
    return (1 - x**2) / 2 - (1 - x**4) / 12


def survival_series(t):
    """Survival for a start at the reflecting face; t in units of L^2/D."""
    n = np.arange(60)
    odd = 2 * n + 1
    return 4 / np.pi * np.sum((-1.0)**n / odd * np.exp(-odd**2 * np.pi**2 * t / 4))


def drift_factor(phi):
    """Mean crossing time with drift, divided by its value without drift."""
    return 2 * (phi - 1 + np.exp(-phi)) / phi**2


# --- Test 1: free walkers on an unbounded line, stopped at |y| = L ---
rng = np.random.default_rng(12345)
walk_sites = 20
walkers = 40000
position = np.zeros(walkers, dtype=int)
exit_steps = []
step = 0
while position.size:
    step += 1
    position = position + 2 * rng.integers(0, 2, position.size) - 1
    finished = np.abs(position) >= walk_sites
    exit_steps.extend([step] * int(finished.sum()))
    position = position[~finished]
# One step of length L/walk_sites lasts (L/walk_sites)^2/(2D).
walk_times = np.array(exit_steps) / (2 * walk_sites**2)
walk_mean = walk_times.mean()
walk_variance = walk_times.var(ddof=1)
# Sampling errors are about 0.4 % (mean) and 1.5 % (variance).
assert abs(walk_mean / (1 / 2) - 1) < 0.02
assert abs(walk_variance / (1 / 6) - 1) < 0.06

# --- Test 2: forward diffusion equation with a wall, by finite volumes ---
cells = 400
width = 1 / cells
diagonal = np.full(cells, 2.0)
diagonal[0] = 1.0     # no flux through the reflecting face
diagonal[-1] = 3.0    # zero density on the absorbing face
rates, modes = eigh_tridiagonal(diagonal / width**2,
                                -np.ones(cells - 1) / width**2)
mode_sums = modes.sum(axis=0)
times = np.linspace(0, 20, 8001)
decay = np.exp(-np.outer(times, rates))
for start_cell in (0, 240):
    x_start = (start_cell + 0.5) * width
    survival = decay @ (modes[start_cell] * mode_sums)
    mean_numeric = simpson(survival, x=times)
    square_numeric = 2 * simpson(times * survival, x=times)
    assert abs(mean_numeric / first_moment(x_start) - 1) < 2e-4
    assert abs(square_numeric / second_moment(x_start) - 1) < 2e-4
    if start_cell == 0:
        grid_mean = mean_numeric
        grid_variance = square_numeric - mean_numeric**2
        assert abs(grid_variance / (1 / 6) - 1) < 5e-4
        for t in (0.05, 0.2, 0.5, 1.5):
            numeric = np.exp(-rates * t) @ (modes[0] * mode_sums)
            assert abs(numeric - survival_series(t)) < 1e-4


# --- Hopping lattice: sites 0..N-1, absorption on reaching site N ---
def lattice_results(up, down):
    """Mean, variance of time to leave, and crossing chance, from site 0.
    down[0] is the rate of loss through the cap."""
    matrix = np.diag(up + down) - np.diag(up[:-1], 1) - np.diag(down[1:], -1)
    mean = np.linalg.solve(matrix, np.ones(len(up)))
    square = np.linalg.solve(matrix, 2 * mean)
    into_absorber = np.zeros(len(up))
    into_absorber[-1] = up[-1]
    chance = np.linalg.solve(matrix, into_absorber)
    return mean[0], square[0] - mean[0]**2, chance[0]


def mirror_lattice(sites):
    up = np.ones(sites)
    down = np.ones(sites)
    up[0] = 2.0
    down[0] = 0.0
    return up, down


# --- Example inputs (rough or trial values) ---
thickness = 5.0               # nm
diffusivity_cm = 1e-16        # cm^2/s
temperature = 800.0           # K
hop_length = 0.25             # nm
attempt_rate = 1e13           # 1/s
last_hop_barrier = 0.1        # eV, extra
cap_barrier = 0.5             # eV, extra
voltage_drop = 0.1            # V
ion_charge = 2                # elementary charges
temperature_error = 10.0      # K

diffusivity = diffusivity_cm * 1e14   # nm^2/s
kT = k_boltzmann * temperature / charge_unit
time_unit = thickness**2 / diffusivity
mean_time = time_unit / 2
variance_time = time_unit**2 / 6
deviation_time = np.sqrt(variance_time)
median_time = time_unit * brentq(lambda t: survival_series(t) - 0.5, 0.05, 5)
late_time = time_unit * brentq(lambda t: survival_series(t) - 0.05, 0.05, 5)
left_at_mean = survival_series(0.5)

# --- Neglected effects: hops, wall site, last hop, leak and drift tested on
# the lattice; the temperature effect is only evaluated ---
N = round(thickness / hop_length)
hop_rate = diffusivity / hop_length**2
up, down = mirror_lattice(N)
mirror_mean, mirror_variance, _ = lattice_results(up, down)
assert abs(mirror_mean / (N**2 / 2) - 1) < 1e-9
variance_change = mirror_variance / (N**4 / 6) - 1
assert abs(variance_change - 1 / (2 * N**2)) < 1e-8

up, down = mirror_lattice(N)
up[0] = 1.0
wall_change = lattice_results(up, down)[0] / mirror_mean - 1
assert abs(wall_change - 1 / N) < 1e-9

slow_factor = np.exp(-last_hop_barrier / kT)
up, down = mirror_lattice(N)
up[-1] = slow_factor
slow_mean = lattice_results(up, down)[0]
assert abs(slow_mean - mirror_mean - (N - 0.5) * (1 / slow_factor - 1)) < 1e-7
slow_change = slow_mean / mirror_mean - 1

leak_factor = np.exp(-cap_barrier / kT)
up, down = mirror_lattice(N)
down[0] = 2 * leak_factor    # the mirror site stands for half a cell
crossing_chance = lattice_results(up, down)[2]
leak_ratio = N * leak_factor     # leak velocity times L/D
assert abs(crossing_chance - 1 / (1 + leak_ratio)) < 1e-9

phi = ion_charge * voltage_drop / kT
fine_sites = 800
for signed_phi in (phi, -phi):
    up, down = mirror_lattice(fine_sites)
    up = up * np.exp(signed_phi / (2 * fine_sites))
    down = down * np.exp(-signed_phi / (2 * fine_sites))
    drift_mean = lattice_results(up, down)[0] / fine_sites**2
    # Lattice spacing L/800 leaves an error well below 0.2 %.
    assert abs(drift_mean / (drift_factor(signed_phi) / 2) - 1) < 2e-3

implied_barrier = kT * np.log(attempt_rate / hop_rate)
hotter_kT = k_boltzmann * (temperature + temperature_error) / charge_unit
hot_factor = np.exp(implied_barrier * (1 / hotter_kT - 1 / kT))
field = voltage_drop / (thickness * 1e-7) / 1e6   # MV/cm

print("TESTS, scaled units")
print(f"Walkers: number {walkers}, steps of L/{walk_sites}")
print(f"Walkers: mean {walk_mean:.4f} L^2/D, formula {1/2:.4f}")
print(f"Walkers: variance {walk_variance:.4f} L^4/D^2, formula {1/6:.4f}")
print(f"Diffusion equation: mean {grid_mean:.5f} L^2/D")
print(f"Diffusion equation: variance {grid_variance:.5f} L^4/D^2")
print("EXAMPLE, oxygen in HfO2, rough inputs")
print(f"Thickness L = {thickness:.1f} nm")
print(f"Diffusivity D = {diffusivity_cm:.1e} cm^2/s = {diffusivity:.3g} nm^2/s")
print(f"Temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"L^2/D = {time_unit:.0f} s")
print(f"Mean crossing time = {mean_time:.0f} s = {mean_time/60:.1f} min")
print(f"Variance = {variance_time:.4g} s^2")
print(f"Standard deviation = {deviation_time:.0f} s = {deviation_time/60:.1f} min")
print(f"Standard deviation / mean = {deviation_time/mean_time:.4f}")
print(f"Median crossing time = {median_time:.0f} s")
print(f"Time by which 95 % have crossed = {late_time:.0f} s")
print(f"Fraction not crossed at the mean time = {left_at_mean:.4f}")
print(f"Mean if D is 10 times larger = {mean_time/10:.0f} s")
print(f"Mean if D is 10 times smaller = {mean_time*10:.0f} s")
print("NEGLECTED EFFECTS, rough or trial inputs")
print(f"Hop length a = {hop_length:.2f} nm, N = L/a = {N}")
print(f"Hop rate Gamma = {hop_rate:.3f} 1/s each way")
print(f"Discrete hops, mirror site: variance change {100*variance_change:+.3f} %")
print(f"Wall site with single rate: mean change {100*wall_change:+.1f} %")
print(f"Extra barrier on last hop = {last_hop_barrier:.1f} eV")
print(f"Last-hop rate factor f = {slow_factor:.4f}")
print(f"Slow last hop: mean change {100*slow_change:+.1f} %")
print(f"Extra barrier into cap = {cap_barrier:.1f} eV")
print(f"Leak ratio kappa L/D = {leak_ratio:.4f}")
print(f"Atoms lost through cap = {100*(1-crossing_chance):.2f} %")
print(f"Ion charge = {ion_charge} e, voltage drop = {voltage_drop:.1f} V")
print(f"Field = {field:.2f} MV/cm, phi = {phi:.3f}")
print(f"Drift toward absorber: mean times {drift_factor(phi):.3f}")
print(f"Drift away from absorber: mean times {drift_factor(-phi):.3f}")
print(f"Attempt rate = {attempt_rate:.0e} 1/s")
print(f"Implied single-hop barrier = {implied_barrier:.2f} eV")
print(f"Film hotter by {temperature_error:.0f} K: mean times {hot_factor:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS, scaled units
Walkers: number 40000, steps of L/20
Walkers: mean 0.4997 L^2/D, formula 0.5000
Walkers: variance 0.1652 L^4/D^2, formula 0.1667
Diffusion equation: mean 0.50000 L^2/D
Diffusion equation: variance 0.16667 L^4/D^2
EXAMPLE, oxygen in HfO2, rough inputs
Thickness L = 5.0 nm
Diffusivity D = 1.0e-16 cm^2/s = 0.01 nm^2/s
Temperature = 800 K, kT = 0.0689 eV
L^2/D = 2500 s
Mean crossing time = 1250 s = 20.8 min
Variance = 1.042e+06 s^2
Standard deviation = 1021 s = 17.0 min
Standard deviation / mean = 0.8165
Median crossing time = 947 s
Time by which 95 % have crossed = 3280 s
Fraction not crossed at the mean time = 0.3708
Mean if D is 10 times larger = 125 s
Mean if D is 10 times smaller = 12500 s
NEGLECTED EFFECTS, rough or trial inputs
Hop length a = 0.25 nm, N = L/a = 20
Hop rate Gamma = 0.160 1/s each way
Discrete hops, mirror site: variance change +0.125 %
Wall site with single rate: mean change +5.0 %
Extra barrier on last hop = 0.1 eV
Last-hop rate factor f = 0.2344
Slow last hop: mean change +31.8 %
Extra barrier into cap = 0.5 eV
Leak ratio kappa L/D = 0.0142
Atoms lost through cap = 1.40 %
Ion charge = 2 e, voltage drop = 0.1 V
Field = 0.20 MV/cm, phi = 2.901
Drift toward absorber: mean times 0.465
Drift away from absorber: mean times 3.397
Attempt rate = 1e+13 1/s
Implied single-hop barrier = 2.19 eV
Film hotter by 10 K: mean times 0.676
ALL CHECKS PASSED
```
